\section{Capture from a two-dimensional gas: band-edge and weak-coupling regimes}

\subsection{Model and result}

An empty trap in a SiN film captures an electron from the two-dimensional gas at an AlGaN/GaN interface. The AlGaN barrier separates the trap from the gas. Electron energies $\varepsilon$ are counted upward from the edge of the occupied subband, so $\varepsilon\ge 0$. The offset $\Delta$ is the relaxed energy of the filled trap minus that of the empty trap with an electron at the subband edge. It is positive when the trap level lies above the edge, and it includes the electrostatic energy difference between trap and gas at the given bias.

One classical mode with dimensionless coordinate $q$ couples to the trap charge, with relaxation energy $\lambda$. Before and after capture the energies are
\begin{equation}
U_{\mathrm i}(q)=\varepsilon+\lambda q^2,\qquad
U_{\mathrm f}(q)=\Delta+\lambda(q-1)^2 .
\label{eq:parabolas}
\end{equation}
The gas is dilute, so its occupation is the Boltzmann factor. The electronic coupling is weak enough for the golden rule and independent of $\varepsilon$, and its square falls with the trap distance $x$ as $e^{-x/x_0}$. These premises hold throughout.

The result to be shown has two parts. For $\Delta<\lambda$, capture is dominated by the band edge, with activation energy $(\lambda+\Delta)^2/4\lambda$. For $\Delta>\lambda$, it is dominated by carriers near $\varepsilon=\Delta-\lambda$, with activation energy $\Delta$. Here the activation energy is the energy in the Boltzmann exponent of the rate at fixed carrier density; powers of $T$ are kept in the prefactor.

\subsection{Line shape}

In the initial state $q$ has the thermal density $\sqrt{\lambda/\pi kT}\,e^{-\lambda q^2/kT}$. Energy conservation requires $U_{\mathrm f}-U_{\mathrm i}=\lambda(1-2q)+\Delta-\varepsilon=0$, which fixes $q=(\lambda+\Delta-\varepsilon)/2\lambda$. The delta function of the energy difference contributes the factor $1/2\lambda$. Its thermal average is therefore
\begin{equation}
L(\varepsilon)=\frac{1}{\sqrt{4\pi\lambda kT}}
\exp\!\left[-\frac{(\lambda+\Delta-\varepsilon)^2}{4\lambda kT}\right].
\label{eq:line}
\end{equation}
A carrier at $\varepsilon$ also brings the occupation factor $e^{-\varepsilon/kT}$. The two exponents add to $-g(\varepsilon)/kT$, and completing the square gives
\begin{equation}
g(\varepsilon)=\varepsilon+\frac{(\lambda+\Delta-\varepsilon)^2}{4\lambda}
=\Delta+\frac{\left[\varepsilon-(\Delta-\lambda)\right]^2}{4\lambda}.
\label{eq:square}
\end{equation}
Among levels of equal coupling and degeneracy, the one nearest to $\Delta-\lambda$ thus contributes most.

\subsection{The smallest model: two band levels}

To have both an edge and a carrier above it, the band needs two levels. Let them lie at $\varepsilon=0$ and $\varepsilon=w$, with equal degeneracy and the same squared coupling $V_0^2e^{-x/x_0}$ to the trap. For a total occupation $N$, the lower level holds $N/(1+e^{-w/kT})$ electrons and the upper one $e^{-w/kT}$ times as many. The golden rule with \eqref{eq:line} gives the capture rate
\begin{equation}
K=N\,\frac{\sqrt{\pi}\,V_0^2}{\hbar\sqrt{\lambda kT}}\,e^{-x/x_0}H,\qquad
H=\frac{e^{-g(0)/kT}+e^{-g(w)/kT}}{1+e^{-w/kT}} .
\label{eq:two}
\end{equation}
The ratio of the upper to the lower contribution follows from \eqref{eq:square}:
\begin{equation}
r=\exp\!\left\{\frac{w\left[2(\Delta-\lambda)-w\right]}{4\lambda kT}\right\}.
\label{eq:ratio}
\end{equation}

For $\Delta\le\lambda$ the bracket is negative for every $w>0$, so $r<1$ and the edge dominates. Its activation energy is $g(0)=(\lambda+\Delta)^2/4\lambda$. For $\Delta=\lambda+w$ the upper level lies at $\Delta-\lambda$. Then $g(w)=\Delta$, and $r=e^{w^2/4\lambda kT}>1$. The two contributions are equal at
\begin{equation}
\Delta_{\times}=\lambda+\frac{w}{2}.
\label{eq:cross}
\end{equation}
As $w\to0$ this crossover tends to $\Delta=\lambda$, the boundary between the two regimes of a continuous band.

For numbers, the temperature is 300 K, and the relaxation energy and level spacing are assumed to be $\lambda=$ 0.3 eV and $w=$ 0.25 eV. The crossover then lies at 0.425 eV. Table~\ref{tab:two} evaluates the model at four assumed offsets, the third equal to $\lambda$ and the fourth to $\lambda+w$.

\begin{table}[h]
\caption{Two-level band: exponents $g$, ratio $r$ of upper to lower contribution, and rate factor $H$.}
\label{tab:two}
\begin{tabular}{ccccc}
$\Delta$ (eV) & $g(0)$ (eV) & $g(w)$ (eV) & $r$ & $H$ \\
\hline
$-0.1$ & 0.0333 & 0.252 & 2.11 × 10⁻⁴ & 0.275 \\
0.1 & 0.133 & 0.269 & 0.00531 & 0.00579 \\
0.3 & 0.300 & 0.352 & 0.133 & 1.03 × 10⁻⁵ \\
0.55 & 0.602 & 0.550 & 7.50 & 6.53 × 10⁻¹⁰ \\
\end{tabular}
\end{table}

In the first three rows the lower level contributes more. In the last row the upper level does, and its exponent equals the offset.

\subsection{The whole subband}

A parabolic subband of mass $m$ has the constant density of states $D=m/\pi\hbar^2$ per area, both spins included. It is taken to extend to energies far above those that contribute. With chemical potential $\mu$ measured from the edge, the areal density is
\begin{equation}
n_s=D\int_0^\infty e^{(\mu-\varepsilon)/kT}\,d\varepsilon=DkT\,e^{\mu/kT}.
\label{eq:ns}
\end{equation}
The Boltzmann factor divided by the Fermi function is $1+e^{(\mu-\varepsilon)/kT}$, so the relative error of the dilute form is at most $e^{\mu/kT}=n_s/DkT$.

For states normalised to the gas area $A$, the squared coupling is $(M^2/A)e^{-x/x_0}$, with $M$ an energy times a length. A nominal gas thickness $\ell$ defines the volume density $n=n_s/\ell$. With the mean in-plane speed $v=\sqrt{\pi kT/2m}$, a cross-section $\sigma$ is defined by
\begin{equation}
\frac{v\sigma}{\ell}=\frac{\sqrt{\pi}\,M^2}{\hbar\sqrt{\lambda kT}} .
\label{eq:sigma}
\end{equation}
Summing the golden-rule rates over the subband gives
\begin{equation}
k=n v\sigma\,e^{-x/x_0}F,\qquad
F=\frac{1}{kT}\int_0^\infty e^{-g(\varepsilon)/kT}\,d\varepsilon .
\label{eq:k}
\end{equation}
By \eqref{eq:square} the integrand is a Gaussian cut off at the band edge, so that
\begin{equation}
F=\sqrt{\frac{\pi\lambda}{kT}}\;e^{-\Delta/kT}\,
\operatorname{erfc}(z),\qquad
z=\frac{\lambda-\Delta}{\sqrt{4\lambda kT}} .
\label{eq:F}
\end{equation}
The mean energy of the captured carriers, weighted by the same integrand, is
\begin{equation}
\langle\varepsilon\rangle=\Delta-\lambda+
2\sqrt{\frac{\lambda kT}{\pi}}\;\frac{e^{-z^2}}{\operatorname{erfc}(z)} .
\label{eq:mean}
\end{equation}

\paragraph{Band-edge regime, $\Delta<\lambda$.}
From the edge upward the exponent grows as
\begin{equation}
g(\varepsilon)-g(0)=\frac{\lambda-\Delta}{2\lambda}\,\varepsilon+\frac{\varepsilon^2}{4\lambda}.
\label{eq:edgeexp}
\end{equation}
Both terms are positive for $\varepsilon>0$, also when $\Delta<-\lambda$, so the largest contribution per energy comes from the edge. Dropping the quadratic term gives the edge law
\begin{equation}
F_{\mathrm e}=\frac{2\lambda}{\lambda-\Delta}
\exp\!\left[-\frac{(\lambda+\Delta)^2}{4\lambda kT}\right].
\label{eq:edge}
\end{equation}
The inequalities $1-y\le e^{-y}\le1$, applied to the quadratic term with $y=\varepsilon^2/4\lambda kT$, bracket the integral:
\begin{equation}
1-\frac{2\lambda kT}{(\lambda-\Delta)^2}\le\frac{F}{F_{\mathrm e}}\le 1 .
\label{eq:bound}
\end{equation}
The edge law therefore becomes accurate when $(\lambda-\Delta)^2\gg2\lambda kT$. In this limit the captured carriers have the mean energy $2\lambda kT/(\lambda-\Delta)$. The factor $2\lambda/(\lambda-\Delta)$ counts the states above the edge that still take part. It equals 1 at $\Delta=-\lambda$, where the barrier vanishes.

\paragraph{Weak-coupling regime, $\Delta>\lambda$.}
The maximum of the integrand now lies inside the band, at $\varepsilon=\Delta-\lambda$. For $\Delta-\lambda\gg\sqrt{4\lambda kT}$ the cut-off at the edge removes a vanishing part of the Gaussian, $\operatorname{erfc}(z)\to2$, and
\begin{equation}
F_{\mathrm w}=2\sqrt{\frac{\pi\lambda}{kT}}\;e^{-\Delta/kT}.
\label{eq:weak}
\end{equation}
The fraction of $F_{\mathrm w}$ lost by the cut-off is $\tfrac12\operatorname{erfc}(|z|)$. Inserting \eqref{eq:ns} and \eqref{eq:sigma} gives the rate
\begin{equation}
k_{\mathrm w}=\frac{2\pi}{\hbar}\,M^2D\,e^{-x/x_0}\,e^{(\mu-\Delta)/kT}.
\label{eq:elastic}
\end{equation}
The relaxation energy has dropped out. Equation \eqref{eq:elastic} is the golden-rule rate of elastic tunnelling into a level at $\Delta$, multiplied by the Boltzmann occupation at that energy. With $\mu$ fixed instead of $n_s$, the activation energy is $\Delta-\mu$.

\paragraph{Boundary, $\Delta=\lambda$.}
Here $z=0$, and half of the Gaussian lies in the band, so $F=\sqrt{\pi\lambda/kT}\,e^{-\lambda/kT}$. The two activation energies differ by
\begin{equation}
\frac{(\lambda+\Delta)^2}{4\lambda}-\Delta=\frac{(\Delta-\lambda)^2}{4\lambda},
\label{eq:tangent}
\end{equation}
so as functions of $\Delta$ they meet at the boundary with equal value and equal slope.

\subsection{Numbers for the subband and comparison}

The remaining parameters of the model are assumed: mass 0.2 electron masses, areal density 10¹⁰ cm$^{-2}$, thickness $\ell=$ 3 nm, cross-section $\sigma=$ 10⁻¹⁵ cm$^2$, trap distance $x=$ 3 nm and decay length $x_0=$ 0.2 nm. They give $v=$ 1.89 × 10⁷ cm/s and $n_s/DkT=$ 0.00463, which bounds the relative error of the Boltzmann factor. The common prefactor $nv\sigma e^{-x/x_0}$ is 193 s$^{-1}$. Table~\ref{tab:band} uses the offsets of Table~\ref{tab:two}. Its limit column holds $F_{\mathrm e}$ in the first two rows and $F_{\mathrm w}$ in the last.

\begin{table}[h]
\caption{Whole subband: mean energy of captured carriers, rate factor $F$, its limiting law, and capture rate $k$.}
\label{tab:band}
\begin{tabular}{ccccc}
$\Delta$ (eV) & $\langle\varepsilon\rangle$ (eV) & $F$ & limit & $k$ (s$^{-1}$) \\
\hline
$-0.1$ & 0.0335 & 0.381 & 0.413 & 73.5 \\
0.1 & 0.0527 & 0.0137 & 0.0173 & 2.63 \\
0.3 & 0.0994 & 5.51 × 10⁻⁵ & -- & 0.0106 \\
0.55 & 0.257 & 6.80 × 10⁻⁹ & 6.96 × 10⁻⁹ & 1.31 × 10⁻⁶ \\
\end{tabular}
\end{table}

In the first row the bracket \eqref{eq:bound} places $F/F_{\mathrm e}$ between 0.903 and 1, and the closed form gives 0.923. In the last row $F/F_{\mathrm w}$ is 0.978, and the mean energy 0.257 eV lies close to $\Delta-\lambda=$ 0.250 eV.

The two-level band and the subband share the exponents $g(0)$ for edge capture and $\Delta$ for capture at $\Delta-\lambda$. They differ in the number of states that take part. In the subband the edge exponential is multiplied by $2\lambda/(\lambda-\Delta)$, which is 1.50 in the first row. The factor $e^{-\Delta/kT}$ is multiplied by the area of the Gaussian in units of $kT$, $\sqrt{4\pi\lambda kT}/kT=$ 12.1. The ratio $F/H$ of the complete rate factors is 1.38 in the first row and 10.4 in the last. The continuum thus changes the prefactor and moves the crossover from $\lambda+w/2$ to $\lambda$, while the activation energies of the two regimes are already those of the two-level model, whose upper level for $\Delta>\lambda$ is placed at $w=\Delta-\lambda$.